**Nitrogen balance for titanium nitride growth**

The program tests $q=YIk_BT_0/(2ep_0)$, the standard volume of N$_2$ consumed per unit time by stoichiometric TiN growth. Here $I$ is the ion current, $Y$ the number of titanium atoms emitted per ion, $e$ the elementary charge, $k_B$ Boltzmann's constant, and $T_0$ and $p_0$ the standard temperature and pressure. For 1 A and $Y=0.5$ the output gives 3.485 sccm at 0 °C and 1 atm. The program asserts that a time-dependent surface model with equal metal and nitride yields approaches this uptake at 10 mTorr, and that a feed of film demand plus pump load settles within 2% of the intended pressure. It also asserts that the gas uptake matches the nitrogen content of the film in every case run, and it compares the impingement formula with a Maxwell average and the growth rate with the crystal cell volume. With a nitride yield of 0.1, the uptakes at 0.005, 0.03 and 0.5 mTorr are 1.323, 1.888 and 0.867 sccm. At 0.5 mTorr the film is nearly stoichiometric (N/Ti 0.999), so the low uptake there reflects the fall of the mean yield to 0.124. At 0.005 mTorr the mean yield is still 0.447, and the uptake is low mainly because the film is short of nitrogen (N/Ti 0.425). The 3.5 sccm result thus requires both a stoichiometric film and the stated emission yield during its growth.

## Numerical verification

```python
"""
Result under test: N2 consumption of stoichiometric TiN growth,
    q = Y I kB T0 / (2 e p0),
about 3.5 sccm for ion current I = 1 A and Y = 0.5 Ti atoms per ion.
T0, p0: standard temperature and pressure; e: elementary charge.
The independent road is a time-dependent model of gas uptake on the target
and on the collecting surfaces, with a pump and a gas feed.
Rates in the surface model are in SI units; feeds and some pressures are
converted from sccm (standard cm3 per minute) and mTorr.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

e, kB, amu = const.e, const.k, const.atomic_mass
mtorr = const.torr * 1e-3
ion_current = 1.0
metal_yield = 0.5
nitride_yield = 0.1
target_area = 50e-4
collector_area = 1000e-4
site_density = 1e19
sticking = 0.5
gas_temperature = 300.0
pump_speed = 50e-3
chamber_volume = 50e-3
working_pressure = 0.5 * mtorr
secondary_electrons = 0.1
mass_ti, mass_n = 47.867 * amu, 14.007 * amu
tin_density = 5400.0
tin_lattice = 0.424e-9


def consumption_sccm(current, emission_yield, T0=273.15, p0=const.atm):
    """Derived formula, converted from m3/s to cm3/min."""
    return emission_yield * current * kB * T0 / (2 * e * p0) * 6e7


# Molecules per second in one sccm, from the tabulated molar volume.
molar_volume = const.value(
    "molar volume of ideal gas (273.15 K, 101.325 kPa)")
sccm = const.N_A * 1e-6 / molar_volume / 60


def impingement(pressure):
    """N2 molecules striking unit area per second."""
    return pressure / np.sqrt(2 * np.pi * 2 * mass_n * kB * gas_temperature)


def surface_rates(target_cov, collector_cov, pressure, yield_nitride):
    """Gas uptake (N2/s), Ti streams (1/s) and coverage derivatives."""
    flux = impingement(pressure)
    take_target = sticking * flux * target_area * (1 - target_cov)
    take_collector = sticking * flux * collector_area * (1 - collector_cov)
    metal = ion_current / e * metal_yield * (1 - target_cov)
    nitride = ion_current / e * yield_nitride * target_cov
    d_target = (2 * take_target - nitride) / (site_density * target_area)
    d_collector = (2 * take_collector + nitride * (1 - collector_cov)
                   - metal * collector_cov) / (site_density * collector_area)
    return take_target + take_collector, metal, nitride, d_target, d_collector


def settle(yield_nitride, pressure=None, feed=None):
    """Integrate from bare surfaces, at fixed pressure or at fixed feed."""
    def derivative(time, state):
        p = state[2] * mtorr
        uptake, _, _, dt, dc = surface_rates(
            state[0], state[1], p, yield_nitride)
        if feed is None:
            return [dt, dc, 0.0]
        molecules_per_mtorr = mtorr * chamber_volume / (kB * gas_temperature)
        pumped = p * pump_speed / (kB * gas_temperature)
        return [dt, dc, (feed - uptake - pumped) / molecules_per_mtorr]

    start = [0.0, 0.0, 0.0 if pressure is None else pressure / mtorr]
    run = solve_ivp(derivative, (0, 80), start, method="BDF",
                    rtol=1e-8, atol=1e-11)
    assert run.success
    cov_t, cov_c, p_mtorr = run.y[:, -1]
    uptake, metal, nitride, _, _ = surface_rates(
        cov_t, cov_c, p_mtorr * mtorr, yield_nitride)
    return cov_t, cov_c, p_mtorr, uptake, metal + nitride


# Impingement formula against the average over the Maxwell distribution.
thermal = np.sqrt(kB * gas_temperature / (2 * mass_n))
mean_normal = thermal * quad(
    lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
number_density = working_pressure / (kB * gas_temperature)
assert np.isclose(number_density * mean_normal,
                  impingement(working_pressure), rtol=1e-8)

ti_rate = metal_yield * ion_current / e
n2_rate = ti_rate / 2
q = consumption_sccm(ion_current, metal_yield)
assert abs(q - 3.5) < 0.05
assert np.isclose(n2_rate / sccm, q, rtol=1e-6)

# Ample nitrogen and a fixed emission yield: gas uptake reaches the formula.
ample = settle(metal_yield, pressure=10 * mtorr)
assert abs(ample[3] / sccm / q - 1) < 2e-3

# A feed of formula plus pump load must settle near the working pressure.
pump_load = working_pressure * pump_speed / (kB * gas_temperature) / sccm
total_feed = q + pump_load
fed = settle(metal_yield, feed=total_feed * sccm)
assert abs(fed[2] * mtorr / working_pressure - 1) < 0.02
assert 0.98 < fed[1] < 1
starved_feed = 2.0
starved = settle(metal_yield, feed=starved_feed * sccm)
assert starved[1] < starved_feed / q

# Lower yield of the nitrided target, at three fixed pressures.
pressures = [0.005, 0.03, 0.5]
poisoned = [settle(nitride_yield, pressure=p * mtorr) for p in pressures]
for case in [ample, fed, starved] + poisoned:
    film_nitrogen = case[1] * case[4]
    assert np.isclose(2 * case[3], film_nitrogen, rtol=1e-4)
uptakes = [case[3] / sccm for case in poisoned]
assert uptakes[0] < uptakes[1] > uptakes[2]
assert max(uptakes) < q
assert poisoned[0][1] < poisoned[1][1] < poisoned[2][1]
assert poisoned[0][4] > poisoned[1][4] > poisoned[2][4]

# Growth rate from mass density, checked with four TiN units per cubic cell.
growth = ti_rate * (mass_ti + mass_n) / tin_density / collector_area
growth_cell = ti_rate * tin_lattice**3 / 4 / collector_area
assert np.isclose(growth, growth_cell, rtol=0.03)

print(f"Ion current: {ion_current:.1f} A")
print(f"Metal yield: {metal_yield:.1f} Ti per ion")
print(f"Ion rate: {ion_current / e:.4e} 1/s")
print(f"Ti emission rate: {ti_rate:.4e} 1/s")
print(f"N2 consumption rate: {n2_rate:.4e} 1/s")
print(f"Molecules in 1 standard cm3: {sccm * 60:.4e}")
print(f"One sccm: {sccm:.4e} molecules/s")
print(f"N2 consumption (0 C, 1 atm): {q:.3f} sccm")
q_bar = consumption_sccm(ion_current, metal_yield, p0=const.bar)
q_warm = consumption_sccm(ion_current, metal_yield, T0=293.15)
print(f"Same rate, standard state 0 C, 1 bar: {q_bar:.3f} cm3/min")
print(f"Same rate, standard state 20 C, 1 atm: {q_warm:.3f} cm3/min")
ion_part = ion_current / (1 + secondary_electrons)
print(f"Secondary electrons per ion: {secondary_electrons:.1f}")
print(f"Ion part of a 1 A discharge: {ion_part:.3f} A")
print(f"Consumption for that ion part: "
      f"{consumption_sccm(ion_part, metal_yield):.3f} sccm")
print(f"Target area: {target_area * 1e4:.0f} cm2")
print(f"Collecting area: {collector_area * 1e4:.0f} cm2")
print(f"TiN density (rough): {tin_density / 1000:.1f} g/cm3")
print(f"TiN lattice parameter (rough): {tin_lattice * 1e9:.3f} nm")
print(f"Growth rate from density: {growth * 1e9:.3f} nm/s")
print(f"Growth rate from cell volume: {growth_cell * 1e9:.3f} nm/s")
print(f"Gas temperature: {gas_temperature:.0f} K")
print(f"Sticking probability on bare sites: {sticking:.1f}")
print(f"Surface site density: {site_density * 1e-4:.1e} 1/cm2")
print(f"Chamber volume: {chamber_volume * 1e3:.0f} L")
print(f"Pumping speed: {pump_speed * 1e3:.0f} L/s")
print(f"Intended N2 pressure: {working_pressure / mtorr:.2f} mTorr")
print(f"N2 impingement there: "
      f"{impingement(working_pressure) * 1e-4:.3e} 1/(cm2 s)")
print(f"Pump load there: {pump_load:.3f} sccm")
print(f"Total feed, film plus pump: {total_feed:.3f} sccm")
print("Kinetic model, yield 0.5 for bare and nitrided target:")
print(f"  uptake at {ample[2]:.0f} mTorr: {ample[3] / sccm:.3f} sccm")
print(f"  pressure reached with total feed: {fed[2]:.4f} mTorr")
print(f"  film N/Ti with total feed: {fed[1]:.4f}")
print(f"  uptake with total feed: {fed[3] / sccm:.3f} sccm")
print(f"  film N/Ti with {starved_feed:.1f} sccm feed: {starved[1]:.3f}")
print(f"  pressure with {starved_feed:.1f} sccm feed: "
      f"{starved[2]:.4f} mTorr")
print(f"Poisoning model, nitride yield: {nitride_yield:.1f} Ti per ion")
for case in poisoned:
    print(f"  at {case[2]:.3f} mTorr: target covered {case[0]:.3f}, "
          f"film N/Ti {case[1]:.3f},")
    print(f"    mean yield {case[4] * e / ion_current:.3f} Ti per ion, "
          f"uptake {case[3] / sccm:.3f} sccm")
print("all assertions hold")
```

Output:

```
Ion current: 1.0 A
Metal yield: 0.5 Ti per ion
Ion rate: 6.2415e+18 1/s
Ti emission rate: 3.1208e+18 1/s
N2 consumption rate: 1.5604e+18 1/s
Molecules in 1 standard cm3: 2.6868e+19
One sccm: 4.4780e+17 molecules/s
N2 consumption (0 C, 1 atm): 3.485 sccm
Same rate, standard state 0 C, 1 bar: 3.531 cm3/min
Same rate, standard state 20 C, 1 atm: 3.740 cm3/min
Secondary electrons per ion: 0.1
Ion part of a 1 A discharge: 0.909 A
Consumption for that ion part: 3.168 sccm
Target area: 50 cm2
Collecting area: 1000 cm2
TiN density (rough): 5.4 g/cm3
TiN lattice parameter (rough): 0.424 nm
Growth rate from density: 0.594 nm/s
Growth rate from cell volume: 0.595 nm/s
Gas temperature: 300 K
Sticking probability on bare sites: 0.5
Surface site density: 1.0e+15 1/cm2
Chamber volume: 50 L
Pumping speed: 50 L/s
Intended N2 pressure: 0.50 mTorr
N2 impingement there: 1.916e+17 1/(cm2 s)
Pump load there: 1.797 sccm
Total feed, film plus pump: 5.282 sccm
Kinetic model, yield 0.5 for bare and nitrided target:
  uptake at 10 mTorr: 3.485 sccm
  pressure reached with total feed: 0.5038 mTorr
  film N/Ti with total feed: 0.9961
  uptake with total feed: 3.471 sccm
  film N/Ti with 2.0 sccm feed: 0.564
  pressure with 2.0 sccm feed: 0.0095 mTorr
Poisoning model, nitride yield: 0.1 Ti per ion
  at 0.005 mTorr: target covered 0.133, film N/Ti 0.425,
    mean yield 0.447 Ti per ion, uptake 1.323 sccm
  at 0.030 mTorr: target covered 0.479, film N/Ti 0.879,
    mean yield 0.308 Ti per ion, uptake 1.888 sccm
  at 0.500 mTorr: target covered 0.939, film N/Ti 0.999,
    mean yield 0.124 Ti per ion, uptake 0.867 sccm
all assertions hold
```
